\section*{Does a resistivity drop on heating prove rinse water contamination?}

\section{The reading on the hot line}

\textbf{Q:} Our wafer rinse water reads about 18 M$\Omega\,$cm at 25\,$^\circ$C. After the heater, at 80\,$^\circ$C, it reads about 2. Pure water has no ions to speak of, so something must be dissolving into it. The drop proves contamination.

\textbf{A:} First check that your meter shows the resistivity at the actual temperature. Many meters convert it to 25\,$^\circ$C, and a converted value of 2 would indeed point to foreign ions. If yours does not convert, the reading proves only that the hot water conducts better. To blame contamination, you must then know what clean water would read at 80\,$^\circ$C. What carries the current in your 18 M$\Omega\,$cm water?

\textbf{Q:} A few leftover impurities, I suppose.

\textbf{A:} Water supplies ions itself, through $\mathrm{H_2O \rightleftharpoons H^+ + OH^-}$. Let us calculate their contribution with no foreign ions present. I assume a closed line without carbon dioxide, ionisation equilibrium, an ideal dilute solution and a field low enough for Ohm's law.

\section{How many ions does water make?}

\textbf{A:} Let $m_+$ and $m_-$ be the molalities of H$^+$ and OH$^-$, divided by 1 mol/kg. In an ideal solution each ion has chemical potential $\mu_i=\mu_i^\circ+RT\ln m_i$, while that of the water is practically constant. Ionising a little more water changes the Gibbs energy $G$, per mole ionised, by
\begin{equation}
\frac{dG}{d\xi}=\mu_++\mu_--\mu_{\rm w}
=\Delta G^\circ+RT\ln(m_+m_-).
\end{equation}
At equilibrium this vanishes, so
\begin{equation}
m_+m_-=e^{-\Delta G^\circ/RT}\equiv K .
\end{equation}
Without foreign ions, electrical neutrality requires $m_+=m_-$. Hence each equals $\sqrt K$. With $K=1.00\times10^{-14}$ at 25\,$^\circ$C, there are $1.00\times10^{-7}$ mol/kg of each ion.

\textbf{Q:} Why should heating change $K$?

\textbf{A:} Ionisation absorbs heat. From $\ln K=-\Delta G^\circ/(RT)$ and the Gibbs--Helmholtz relation $d(\Delta G^\circ/T)/dT=-\Delta H/T^2$,
\begin{equation}
\frac{d\ln K}{dT}=\frac{\Delta H(T)}{RT^2}.
\end{equation}
The heat itself varies with temperature. Taking a constant heat capacity change, $\Delta H(T)=\Delta H_0+\Delta C(T-T_0)$, we integrate from $T_0$:
\begin{align}
\ln\frac{K}{K_0}
&=\frac{\Delta H_0}{R}\int_{T_0}^{T}\frac{dT'}{T'^2}
+\frac{\Delta C}{R}\int_{T_0}^{T}
\left(\frac1{T'}-\frac{T_0}{T'^2}\right)dT' \nonumber\\
&=\frac{\Delta H_0}{R}\left(\frac1{T_0}-\frac1T\right)
+\frac{\Delta C}{R}\left(\ln\frac{T}{T_0}+\frac{T_0}{T}-1\right).
\end{align}
Rough typical inputs are $\Delta H_0=55.8$ kJ/mol and $\Delta C=-200$ J/(mol\,K). For $T_0=298.15$ K and $T=353.15$ K the two terms are $3.506$ and $-0.326$. Their sum, $3.180$, means that $K$ grows by a factor of 24, to $2.40\times10^{-13}$. Each ion's molality grows by the square root of that factor, to $4.90\times10^{-7}$ mol/kg.

\textbf{Q:} Then the pH falls to 6.31. Surely the water has become acidic?

\textbf{A:} No. The OH$^-$ content has risen equally, so the water is neutral. Neutral means $m_+=m_-$, and the pH at which this holds moves with $K$.

\section{From ions to resistivity}

\textbf{Q:} The ions have opposite charges. Why don't their currents cancel?

\textbf{A:} They also drift in opposite directions. Let $c$ be the concentration of each ion in mol/cm$^3$, and let $u_+$ and $u_-$ be positive mobilities. In a field $E$, the H$^+$ ions crossing a plane in time $t$ come from a layer of thickness $u_+Et$. They carry charge $Fcu_+Et$ per unit area along the field, where $F$ is the Faraday constant. The OH$^-$ ions carry negative charge against the field, which adds $Fcu_-Et$. Dividing by $Et$ gives the conductivity $\kappa$, whose inverse is the resistivity $\rho$:
\begin{equation}
\kappa=Fc(u_++u_-),\qquad
\rho=\frac1\kappa,\qquad
c=\frac{d\sqrt K}{1000}.
\label{rho}
\end{equation}
Here $d$ is the density in kg/L, and the 1000 converts litres to cubic centimetres.

Rough typical mobilities, in $10^{-3}$ cm$^2$/(V\,s), are $3.62$ for H$^+$ and $2.06$ for OH$^-$ at 25\,$^\circ$C, and $5.90$ and $3.90$ at 80\,$^\circ$C. The densities are $0.997$ and $0.972$ kg/L. Thus
\begin{align}
\kappa_{25}&=96485\times9.97\times10^{-11}\times5.68\times10^{-3}
=5.46\times10^{-8}\ \mathrm{S/cm},\\
\kappa_{80}&=96485\times4.765\times10^{-10}\times9.80\times10^{-3}
=4.51\times10^{-7}\ \mathrm{S/cm}.
\end{align}
The inverses are $\rho_{25}=18.3$ and $\rho_{80}=2.2$ M$\Omega\,$cm. Standard correlations for $K$ and the ion conductivities give about 18.2 at 25\,$^\circ$C and 2.09 to 2.17 at 80\,$^\circ$C, so the hot value here is 2 to 6\% high. That does not affect the argument, but it equals the conductivity of 2 to 6 $\mu$g/kg of NaCl, so a search for traces needs a reference value rather than these round inputs.

\textbf{Q:} That is my whole drop, without a single foreign ion. Is it mostly that hot ions move faster?

\textbf{A:} Change one factor at a time. With the ion concentration held at its 25\,$^\circ$C value, the faster ions alone would bring the resistivity down to 10.6 M$\Omega\,$cm. With the mobilities held instead, the extra ions alone would bring it to 3.8 M$\Omega\,$cm. The concentration rises by a factor of 4.78 and the mobility sum by 1.73, so the larger cause is the number of ions.

\textbf{Q:} Does the fall happen near some particular temperature?

\textbf{A:} It is gradual. If each mobility is interpolated as $u_i\propto e^{-B_i/T}$, the model gives 9.2 M$\Omega\,$cm at 40\,$^\circ$C and 4.2 at 60\,$^\circ$C. This interpolation is rough: standard data for $K$ and the ion conductivities give values 4 to 9\% lower, depending on the data set. Taking the logarithm of Eq.~(\ref{rho}) and differentiating gives the local slope:
\begin{equation}
\frac{d\ln\rho}{dT}=
-\frac{\Delta H(T)}{2RT^2}
-\frac{d\ln d}{dT}
-\frac{u_+B_+/T^2+u_-B_-/T^2}{u_++u_-}.
\end{equation}
The factor $1/2$ comes from $\sqrt K$. With the interpolated mobilities, the slope is $-4.9\%$ per kelvin at 25\,$^\circ$C and $-3.0\%$ at 80\,$^\circ$C, each relative to the resistivity at that temperature. These slopes are also rough: standard data give $-5.3$ to $-5.6\%$ per kelvin at 25\,$^\circ$C and $-2.7$ to $-2.8\%$ at 80\,$^\circ$C.

\section{What would real contamination look like?}

\textbf{Q:} Suppose I had ignored temperature. How much salt would I have blamed?

\textbf{A:} Take NaCl. It adds equal amounts of Na$^+$ and Cl$^-$, so neutrality still gives $m_+=m_-=\sqrt K$. The water's own conductivity is unchanged, and the salt adds
\begin{equation}
\Delta\kappa=Fc_{\rm s}(u_{\rm Na}+u_{\rm Cl}).
\end{equation}
At 25\,$^\circ$C the rough mobilities are $0.52$ and $0.79$ in the same units; at 80\,$^\circ$C, needed below, they are $1.20$ and $1.70$. To explain the hot reading as a cold one you would need
\begin{equation}
c_{\rm s}=\frac{(4.506-0.546)\times10^{-7}}
{96485\times1.31\times10^{-3}}
=3.13\times10^{-9}\ \mathrm{mol/cm^3}.
\end{equation}
With the density and the molar mass of 58.44 g/mol, this is 184 $\mu$g of salt per kg of water. All of it would be imaginary.

\textbf{Q:} Then how do I tell that salty water from clean hot water?

\textbf{A:} Compare them at the same temperature. The salty water reads 2.2 M$\Omega\,$cm at 25\,$^\circ$C, but 0.77 at 80\,$^\circ$C, well below the 2.2 of pure water. Alternatively, cool the hot sample without exposing it to air. Clean water returns to 18.3 M$\Omega\,$cm; water that has picked up salt does not.

\textbf{Q:} Could I simply multiply every 80\,$^\circ$C reading by $18.3/2.2$ to get its 25\,$^\circ$C value?

\textbf{A:} That works for pure water, not for salty water. Add 10 $\mu$g/kg of NaCl. It lowers the resistivity by 28\% at 25\,$^\circ$C but by 9.4\% at 80\,$^\circ$C, relative to pure water at the same temperature. The hot reading is then 2.01 M$\Omega\,$cm, and your factor, 8.25 before rounding, turns it into 16.6. The true cold value is 13.1. The amount of salt is fixed, whereas the water's own ions multiply on heating. For a neutral salt such as NaCl, one must subtract the pure-water conductivity at the reading temperature, convert the remainder with the salt's own temperature dependence, and then add the pure-water conductivity at 25\,$^\circ$C. An acid or a base also changes the water's own ion content, so it needs the full charge balance instead.

The thermometer matters too. If the water is at 81\,$^\circ$C but is taken to be at 80, the extra conductivity looks like about 3 $\mu$g/kg of NaCl.

\section{Does the right value prove purity?}

\textbf{Q:} So if the reading agrees with the pure-water value at that temperature, the water is pure?

\textbf{A:} Not even then. Uncharged particles and dissolved molecules that do not ionise carry no current. There is also a small surprise with ions. Add a molality $b$ of NaOH at 25\,$^\circ$C, and write $h=m_+$. Neutrality requires $h+b=K/h$, so $b=K/h-h$. Apart from the common factor $Fd/1000$, the conductivity is
\begin{align}
S&=hu_++\frac Kh u_-+\left(\frac Kh-h\right)u_{\rm Na}\nonumber\\
&=h(u_+-u_{\rm Na})+\frac Kh(u_-+u_{\rm Na}).
\end{align}
Setting $dS/dh=0$ gives
\begin{equation}
h^2=K\,\frac{u_-+u_{\rm Na}}{u_+-u_{\rm Na}}.
\end{equation}
Both terms of $S$ are then equal. Dividing their sum by the pure-water value $\sqrt K(u_++u_-)$ gives
\begin{equation}
\frac{\kappa_{\min}}{\kappa_{\rm pure}}
=\frac{2\sqrt{(u_+-u_{\rm Na})(u_-+u_{\rm Na})}}{u_++u_-}
=\frac{2\sqrt{3.10\times2.58}}{5.68}=0.996.
\end{equation}
This is a minimum because $d^2S/dh^2=2K(u_-+u_{\rm Na})/h^3>0$. It requires added base, $h<\sqrt K$, and hence $u_{\rm Na}<(u_+-u_-)/2$. Here $0.52<0.78$, so the condition holds. With the 80\,$^\circ$C mobilities it fails, since $1.20>1.00$, and added NaOH then only raises the conductivity. The best dose is $1.8\times10^{-8}$ mol/kg, and it raises the resistivity by 0.4\% above that of pure water. The base suppresses fast H$^+$ ions and puts slower ions in their place.

\section{How far can the numbers be trusted?}

\textbf{Q:} You used round inputs and an ideal solution. Could a real rinse line upset the argument?

\textbf{A:} Your readings of about 18 and 2 M$\Omega\,$cm are in the range expected of clean water in a closed line, and 80\,$^\circ$C is a realistic hot-rinse temperature. They do not exclude a trace of salt: 10 $\mu$g/kg of NaCl picked up in the heater would still give a hot reading of about 2. An error of 0.02 in $\mathrm{p}K=-\log_{10}K$ shifts the calculated resistivity by 2.3\%. Dropping the heat capacity term would give 1.9 instead of 2.2 M$\Omega\,$cm at 80\,$^\circ$C. Limiting-law estimates of the forces between ions change the hot ion concentration by about 0.09\% and the mobilities by about 0.03\%. None of these removes an eightfold fall.

The assumption most easily broken is the closed line. Carbon dioxide from air forms H$^+$ and HCO$_3^-$. If $m_{\rm c}$ is its dissolved molality and $K_1$ its first acid constant, then $m_{\rm HCO_3}=K_1m_{\rm c}/h$. Neglecting the second ionisation, neutrality gives
\begin{equation}
h=\frac Kh+\frac{K_1m_{\rm c}}h
\quad\Longrightarrow\quad
h=\sqrt{K+K_1m_{\rm c}}.
\end{equation}
At a carbon dioxide pressure of $4.2\times10^{-4}$ atm, rough solubilities of $0.034$ and $0.012$ mol/(kg\,atm) give $m_{\rm c}=1.4\times10^{-5}$ at 25\,$^\circ$C and $5.0\times10^{-6}$ at 80\,$^\circ$C. With $K_1=4.5\times10^{-7}$ and $5.0\times10^{-7}$, $h$ is $2.5\times10^{-6}$ and $1.7\times10^{-6}$. Including HCO$_3^-$, with mobilities $0.46$ and $1.10$ in the earlier units, the resistivities are 1.0 and 0.89 M$\Omega\,$cm.

\textbf{Q:} So water in full contact with air hardly changes on heating, although it is contaminated, while clean water falls eightfold?

\textbf{A:} In this model, at fixed carbon dioxide pressure, yes. Less gas dissolves in the hot water, and that nearly offsets the faster ions. If instead the total pressure is 1 atm and the air above the water is saturated with vapour, the vapour nearly halves the carbon dioxide pressure at 80\,$^\circ$C, and the hot value rises to about 1.1 M$\Omega\,$cm. An open tank that has not reached equilibrium with the air need not match these values.

\textbf{Q:} Then I should withdraw the charge of contamination. What would justify making it again?

\textbf{A:} A conductivity above that of pure water at the measured temperature, by more than the combined error of the cell, the thermometer and the pure-water value. That excess would require foreign ions. It would not yet tell you whether they came from the heater, the pipes or the air. The numerical output below lists the material inputs and the main results.

\section*{Computed results}
\begin{verbatim}
Inputs at 25 C: pKw 14.00; heat 55.8 kJ/mol
Heat capacity change: -200 J/(mol K)
Densities at 25, 80 C: 0.997, 0.972 kg/L
Mobilities at 25, 80 C, in 1e-3 cm2/(V s):
  H: 3.62, 5.90
  OH: 2.06, 3.90
  Na: 0.52, 1.20
  Cl: 0.79, 1.70
  HCO3: 0.46, 1.10
At 25 C (298.15 K):
  Kw (molality scale): 1.000e-14; pKw: 14.00
  neutral pH: 7.00
  each ion: 1.000e-07 mol/kg
  each ion: 9.970e-08 mol/L
  mobility sum: 5.68 1e-3 cm2/(V s)
  conductivity: 0.0546 uS/cm
  resistivity: 18.30 megohm cm
  coefficient: -4.90 %/K
At 80 C (353.15 K):
  Kw (molality scale): 2.404e-13; pKw: 12.62
  neutral pH: 6.31
  each ion: 4.903e-07 mol/kg
  each ion: 4.765e-07 mol/L
  mobility sum: 9.80 1e-3 cm2/(V s)
  conductivity: 0.4506 uS/cm
  resistivity: 2.22 megohm cm
  coefficient: -2.96 %/K
Pure at 40 C: 9.22 megohm cm
Pure at 60 C: 4.24 megohm cm
Resistivity ratio, 25 C / 80 C: 8.25
Ion concentration ratio, 80 C / 25 C: 4.78
Mobility sum ratio, 80 C / 25 C: 1.73
Only mobility changed: 10.61 megohm cm
Only ion number changed: 3.83 megohm cm
Ion count / formula, 25 and 80 C: 0.996, 0.994
NaCl molar mass: 58.44 g/mol
False NaCl inference: 184 ug/kg
That salty water at 80 C: 0.77 megohm cm
Trace NaCl tested: 10 ug/kg
Its resistivity drop at 25, 80 C: 28.3, 9.4 %
1 K error at 80 C as NaCl: 2.89 ug/kg
Best trace NaOH at 25 C: 1.84e-08 mol/kg
Resistivity gain from it: 0.42 %
CO2 pressure in air: 4.2e-04 atm
CO2 Henry constants: 0.034, 0.012 mol/(kg atm)
CO2 acid constants: 4.5e-07, 5.0e-07
Air-equilibrated, 25 and 80 C: 1.00, 0.89 megohm cm
80 C permittivity, viscosity: 61, 0.355 mPa s
Activity effect at 80 C: 0.092 %
Ion-atmosphere drag at 80 C: 0.029 %
pKw error 0.02 changes resistivity: 2.3 %
80 C without heat capacity term: 1.89 megohm cm
\end{verbatim}
